# Helium by Hartree-Fock: why the energy is not twice the orbital energy

## Problem

Helium is treated without relativity, with a fixed point nucleus of charge $Z=2$, in hartree atomic units (energies in hartree, lengths in bohr):

$$H=\hat h(1)+\hat h(2)+\frac{1}{r_{12}},\qquad \hat h=-\tfrac12\nabla^2-\frac{Z}{r}.$$

The trial state is one determinant $1s^2$. Both electrons occupy the real orbital $\phi=P(r)/(r\sqrt{4\pi})$ with $P(0)=0$ and $\int_0^\infty P^2\,dr=1$, and their spins form the singlet. Derive the Hartree-Fock equation for $P$, solve it numerically for the nodeless solution, and find the orbital energy $\varepsilon$ and the total energy $E$ to six decimals. How are $E$ and $\varepsilon$ related?

## A tempting solution

Each electron feels the nucleus and the averaged charge of the other electron, whose potential is called $U(r)$. Each therefore obeys $\hat f\phi=\varepsilon\phi$ with $\hat f=\hat h+U$, and the numerical solution described below gives $\varepsilon=-0.917956$. In the mean field the electrons move independently, so the atom is described by $\hat f(1)+\hat f(2)$, and the product state is an eigenfunction of this sum:

$$[\hat f(1)+\hat f(2)]\,\phi(1)\phi(2)=2\varepsilon\,\phi(1)\phi(2).$$

The total energy would then be $E=2\varepsilon=-1.835911$.

## Where it fails

The number contradicts a bound. The Hartree-Fock ground-state energy is the minimum of $\langle H\rangle$ over orbitals $P$, so it cannot lie above the value for any particular $P$. A single exponential, worked out below, already gives $-2.847656$, about one hartree under $2\varepsilon$.

The equation for $\phi$ and the value of $\varepsilon$ are right, and so is the eigenvalue $2\varepsilon$ of $\hat f(1)+\hat f(2)$. The fault is the last step: that sum is not the Hamiltonian. Subtracting,

$$H-\hat f(1)-\hat f(2)=\frac1{r_{12}}-U(r_1)-U(r_2).$$

Let $F^0$ be the mean repulsion $\langle 1/r_{12}\rangle$ in the product state. Since $U(r_1)$ is $1/r_{12}$ averaged over electron 2, its average over electron 1 is again $F^0$, and the same holds for $U(r_2)$. The difference has the mean value $F^0-2F^0=-F^0$. There is one pair of electrons and one repulsion, but $2\varepsilon$ contains it twice, once in the energy of each electron.

## The right solution

### Energy functional

The determinant is $\phi(1)\phi(2)$ times the normalised singlet. $H$ does not act on spin, so the spin factor gives 1 and

$$E=2I+F^0,\qquad I=\langle\phi|\hat h|\phi\rangle .$$

For a spherical function $\nabla^2(P/r)=P''/r$. The angular integral cancels the $4\pi$ and $r^2\,dr$ cancels the two factors $1/r$. Integrating $-\tfrac12PP''$ by parts, with $PP'=0$ at both ends,

$$I=\int_0^\infty\Big[\tfrac12P'^2-\frac{Z}{r}P^2\Big]dr .$$

Both densities are spherical, so $1/r_{12}$ may be averaged over the angle between $\mathbf r_1$ and $\mathbf r_2$. With radii $r,s$ and $u=\cos\theta$,

$$\frac12\int_{-1}^{1}\frac{du}{\sqrt{r^2+s^2-2rsu}}=\frac{(r+s)-|r-s|}{2rs}=\frac{1}{r_>},$$

because the antiderivative is $-\sqrt{r^2+s^2-2rsu}/(rs)$ and $r+s-|r-s|$ is twice the smaller radius; $r_>=\max(r,s)$. For two orbitals define

$$F^0(a,b)=\iint\frac{P_a^2(r)P_b^2(s)}{r_>}\,dr\,ds ,$$

which is symmetric in $a,b$, and write $F^0=F^0(1s,1s)$. Splitting the $s$ integral at $s=r$,

$$F^0=\int_0^\infty P^2U\,dr,\qquad U=\frac{Y}{r},\qquad Y(r)=\int_0^rP^2ds+r\int_r^\infty\frac{P^2}{s}ds .$$

$Y$ is the screening charge seen at radius $r$; it rises from $Y(0)=0$ to $Y(\infty)=1$.

### Radial equation

$E$ must be stationary under $P\to P+\delta P$ at fixed norm, so $\delta[E-2\varepsilon\int P^2dr]=0$, where the multiplier has been named $2\varepsilon$. The three variations are

$$\delta(2I)=4\int\delta P\Big[-\tfrac12P''-\frac ZrP\Big]dr,$$

$$\delta F^0=4\int\delta P\,UP\,dr,\qquad \delta\Big(2\varepsilon\int P^2dr\Big)=4\varepsilon\int\delta P\,P\,dr .$$

In the first, $\delta(\tfrac12P'^2)=P'\delta P'$ is integrated by parts with $\delta P(0)=0$, $\delta(P^2)=2P\,\delta P$, and the prefactor 2 makes the 4. In the second, each of the two factors $P^2$ gives $2P\,\delta P$, and the symmetry of $1/r_>$ makes the two contributions equal. Dividing by 4, with $\delta P$ arbitrary,

$$-\tfrac12P''-\frac ZrP+\frac{Y}{r}P=\varepsilon P .$$

This is the equation of the tempting solution. The general closed-shell Fock operator is $\hat h+2\hat J-\hat K$, with $\hat Jg=Ug$ and $\hat Kg(1)=\phi(1)\int\phi(2)g(2)\,r_{12}^{-1}d^3r_2$. For $g=\phi$ the two coincide, so $(2\hat J-\hat K)\phi=U\phi$: exchange removes the repulsion of an electron with itself.

### Relation between $E$ and $\varepsilon$

Multiplying the radial equation by $P$ and integrating gives $\varepsilon=I+F^0$. Then $2I=2\varepsilon-2F^0$, and

$$E=2I+F^0=2\varepsilon-F^0(1s,1s).$$

The step $\int P^2U\,dr=F^0$ requires $U$ to be built from the same $P$. If $U$ comes from an orbital $P_{\rm in}$ and the equation returns $P_{\rm out}$, the same integration gives $\varepsilon=I_{\rm out}+F^0({\rm in,out})$, while $E_{\rm out}=2I_{\rm out}+F^0({\rm out,out})$. Eliminating $I_{\rm out}$,

$$E_{\rm out}-\big[2\varepsilon-F^0({\rm out,out})\big]=2\big[F^0({\rm out,out})-F^0({\rm in,out})\big].$$

The right side is linear in $P_{\rm out}^2-P_{\rm in}^2$. It vanishes at self-consistency and need not vanish before.

### Exact properties used as checks

Near the nucleus put $P=ar+br^2+\dots$. The terms of order $r^0$ are $-b-Za=0$, since $U(0)=\int P^2/s\,ds$ is finite and $UP$ and $\varepsilon P$ start at order $r$. Hence $R=P/r$ has $R'/R\to b/a=-Z$.

Far out $Y\to1$, so $P''=[\kappa^2-2(Z-1)/r]P$ with $\kappa=\sqrt{-2\varepsilon}$. The form $P=r^\nu e^{-\kappa r}$ has $P''=[\kappa^2-2\kappa\nu/r+\nu(\nu-1)/r^2]P$, which matches through order $1/r$ if $\nu=(Z-1)/\kappa$.

The scaled orbital $\lambda^{1/2}P(\lambda r)$ stays normalised. Substituting $x=\lambda r$ in each integral multiplies the kinetic energy $T=\int P'^2dr$ of the two electrons by $\lambda^2$, and both $V_{ne}=-2Z\int P^2/r\,dr$ and $F^0$ by $\lambda$. Stationarity of $\lambda^2T+\lambda(V_{ne}+F^0)$ at $\lambda=1$ gives $2T+V_{ne}+F^0=0$, and with $E=T+V_{ne}+F^0$ the virial theorem $E=-T$, which does not involve $\varepsilon$.

### Starting orbital

Take $P=2\zeta^{3/2}re^{-\zeta r}$ and use $\int_0^\infty r^ne^{-cr}dr=n!/c^{n+1}$. With $P'=2\zeta^{3/2}(1-\zeta r)e^{-\zeta r}$,

$$\tfrac12\int P'^2dr=2\zeta^3\Big[\frac1{2\zeta}-\frac{1}{2\zeta}+\frac{1}{4\zeta}\Big]=\frac{\zeta^2}{2},\qquad\int\frac{P^2}{r}dr=\zeta,$$

so $I=\zeta^2/2-Z\zeta$. Integration by parts gives the two pieces of $Y$:

$$\int_0^rP^2ds=1-e^{-2\zeta r}(1+2\zeta r+2\zeta^2r^2),$$

$$r\int_r^\infty\frac{P^2}{s}ds=e^{-2\zeta r}(2\zeta^2r^2+\zeta r),$$

whose sum is $Y=1-(1+\zeta r)e^{-2\zeta r}$. Then

$$F^0=\zeta-4\zeta^3\int(r+\zeta r^2)e^{-4\zeta r}dr=\zeta-\frac\zeta4-\frac\zeta8=\frac{5\zeta}{8}.$$

The energy $\zeta^2-2Z\zeta+5\zeta/8$ is least at $\zeta=Z-5/16=1.6875$, where it equals $-\zeta^2$. There $I=-1.951172$, $F^0=1.054688$ and $E=-2.847656$, the bound used above. In this one-parameter model the double-counted repulsion, relative to $|E|$, is $5/(8\zeta)$, which falls off as $1/Z$ for highly charged two-electron ions.

### Discretisation

Use points $r_j=jh$, $j=0,\dots,N$, with $Nh=20$ bohr and $P_0=P_N=0$. The second derivative becomes a three-point difference,

$$-\frac{P_{j+1}-2P_j+P_{j-1}}{2h^2}+\Big(U_j-\frac{Z}{r_j}\Big)P_j=\varepsilon_hP_j ,$$

an eigenvalue problem for a symmetric tridiagonal matrix with diagonal $1/h^2-Z/r_j+U_j$ and off-diagonal $-1/(2h^2)$. Integrals become sums over the grid: $h\sum_jP_j^2=1$,

$$U_j=h\sum_k\frac{P_k^2}{\max(r_j,r_k)}=\frac h{r_j}\sum_{k\le j}P_k^2+h\sum_{k>j}\frac{P_k^2}{r_k},$$

$$T_h=h\sum_{j=0}^{N-1}\Big(\frac{P_{j+1}-P_j}{h}\Big)^2,\qquad F^0_h=h\sum_jP_j^2U_j ,$$

and $V_{ne,h}=-2Zh\sum_jP_j^2/r_j$. Expanding the square and shifting an index, with $P_0=P_N=0$, gives $\sum(P_{j+1}-P_j)^2=-\sum P_j(P_{j+1}-2P_j+P_{j-1})$. This is the discrete integration by parts, so the derivation of $E=2\varepsilon-F^0$ carries over to every grid, whatever $h$ is. Its fulfilment on a grid is a necessary condition for self-consistency (a single number, so not a sufficient one) and says nothing about the grid error.

### How the error depends on $h$

Taylor expansion about $r_j$ cancels the odd terms:

$$\frac{P(r+h)-2P(r)+P(r-h)}{h^2}=P''+\frac{h^2}{12}P''''+O(h^4).$$

The sums for the norm, $V_{ne}$, $U$ and $F^0$ are trapezoidal rules, since their integrands vanish at both ends. On one panel with midpoint $m$, expanding $g$ about $m$ gives $\tfrac h2[g(m-\tfrac h2)+g(m+\tfrac h2)]=h[g+h^2g''/8+\dots]$ and $\int g=h[g+h^2g''/24+\dots]$; odd terms cancel by symmetry, and the difference is $h$ times even powers of $h$. The same symmetry holds for $T_h$, where a central difference is evaluated at each midpoint. The kink of $1/\max(r_j,s)$ falls on a grid point, so each panel sees a smooth integrand. This suggests, for each computed quantity,

$$A_h=A+c_2h^2+c_4h^4+c_6h^6+\dots$$

The argument is formal, because the potential is singular at $r=0$. Two things support it: the difference ratios below, and the case $U=0$, which is solvable in an unbounded box. For $P_j=r_je^{-ar_j}$,

$$P_{j+1}+P_{j-1}=he^{-ar_j}\,[\,2j\cosh ah-2\sinh ah\,],$$

so the left side of the difference equation is

$$-\frac{\cosh ah-1}{h^2}P_j+\Big(\frac{\sinh ah}{h}-Z\Big)e^{-ar_j}.$$

The last term vanishes if $\sinh ah=Zh$, and $\cosh=\sqrt{1+\sinh^2}$ gives

$$\varepsilon_h=-\frac{\sqrt{1+Z^2h^2}-1}{h^2}=-\frac{Z^2}2+\frac{Z^4h^2}8-\dots,$$

a function of $h^2$ in spite of the singular potential. For $Z=2$, $h=0.04$ the first two terms give $-2+0.0032=-1.9968$, and diagonalisation gives $-1.996810199$, which the program tests against the closed form.

Richardson extrapolation removes the terms one at a time. In $4A_{h/2}-A_h$ the $h^2$ terms cancel, and $A'_h=(4A_{h/2}-A_h)/3=A-c_4h^4/4+\dots$. Halving $h$ divides this error by 16, so $A''_h=(16A'_{h/2}-A'_h)/15$ has an error of order $h^6$. Differences between successive grids should stand in the ratio 4 for $A_h$ and 16 for $A'_h$.

### Iteration to self-consistency

Build $U$ from the starting orbital, take the lowest eigenvector (the nodeless one), rebuild $U$, and repeat until no $U_j$ changes by more than $10^{-10}$. At $h=0.01$ this takes 18 rounds. The first six, with the mismatch $\Delta=E-(2\varepsilon-F^0)$, are:

| $k$ | $\varepsilon$ | $E$ | $\Delta$ |
|---|---|---|---|
| 1 | $-0.9035962$ | $-2.861273087$ | $-3.40\times10^{-2}$ |
| 2 | $-0.9206593$ | $-2.861341567$ | $+7.23\times10^{-3}$ |
| 3 | $-0.9170488$ | $-2.861346579$ | $-2.01\times10^{-3}$ |
| 4 | $-0.9180565$ | $-2.861347011$ | $+5.90\times10^{-4}$ |
| 5 | $-0.9177618$ | $-2.861347048$ | $-1.73\times10^{-4}$ |
| 6 | $-0.9178483$ | $-2.861347052$ | $+5.09\times10^{-5}$ |

In round 1, $F^0=1.0200474$, so $2\varepsilon-F^0=-1.8071924-1.0200474=-2.8272398$, which misses $E$ by $0.034$, while $E$ itself is within $7.4\times10^{-5}$ of its converged value $-2.861347052$ on this grid. The contrast follows from stationarity: $E$ has no term linear in the orbital error, whereas $\Delta$ does. The program tests the formula for $\Delta$ in every round. It also tests, along three directions $\delta P$, that the slope of $E$ vanishes at the solution (largest value $1.0\times10^{-9}$, against $0.0265$ at the starting orbital) and that $E$ rises quadratically.

The alternating sign can be derived to first order near the solution. An error $\delta\rho_{\rm in}$ in $\rho=P^2$ produces $\delta U$. First-order perturbation theory with the eigenfunctions $P_n$ of $\hat f$ gives $\delta P=-\sum_{n>0}P_n\langle n|\delta U|0\rangle/(\varepsilon_n-\varepsilon_0)$, and with $\delta\rho_{\rm out}=2P\,\delta P$,

$$\int\delta U\,\delta\rho_{\rm out}\,dr=-2\sum_{n>0}\frac{\langle n|\delta U|0\rangle^2}{\varepsilon_n-\varepsilon_0}\le0 .$$

On the other hand $1/r_>=\int_{r_>}^\infty dt/t^2$ gives

$$\int\delta U\,\delta\rho_{\rm in}\,dr=\int_0^\infty\frac{dt}{t^2}\Big(\int_0^t\delta\rho_{\rm in}\,dr\Big)^2>0 .$$

An error pattern that reproduces itself, $\delta\rho_{\rm out}=\mu\,\delta\rho_{\rm in}$, therefore has $\mu\le0$: too compact an input screens too much and returns too diffuse an output. The size of $\mu$ is not fixed by this argument, and plain iteration converges where $|\mu|<1$. For helium the error of $\varepsilon$ changes by the factor $-0.294$ per round in the later rounds.

### Converged values and extrapolation

| $h$ | $\varepsilon_h$ | $E_h$ |
|---|---|---|
| 0.08 | $-0.909970721$ | $-2.840681883$ |
| 0.04 | $-0.915933144$ | $-2.856371570$ |
| 0.02 | $-0.917448296$ | $-2.860349157$ |
| 0.01 | $-0.917828642$ | $-2.861347052$ |

| $h$ | $T_h$ | $F^0_h$ |
|---|---|---|
| 0.08 | $2.799306944$ | $1.020740442$ |
| 0.04 | $2.845794421$ | $1.024505282$ |
| 0.02 | $2.857689975$ | $1.025452565$ |
| 0.01 | $2.860681321$ | $1.025689768$ |

On the finest grid $2\varepsilon_h-F^0_h=-1.835657284-1.025689768=-2.861347052=E_h$, where $E_h$ was computed from the gradient sum and an explicit double sum. The virial theorem does not hold there: $T_h=2.860681$ against $-E_h=2.861347$. Its proof does not carry over, because scaling moves the grid points.

The differences of $E_h$ over the three finest grids are $0.003977587$ and $0.000997895$, with ratio $3.986$. The first extrapolation from the finest pair is

$$E'=\frac{4(-2.861347052)+2.860349157}{3}=-2.861679684 ,$$

and the coarser pairs give $-2.861601466$ and $-2.861675019$. The differences are $7.3553\times10^{-5}$ and $4.665\times10^{-6}$, with ratio $15.77$. Both ratios are tested against 4 and 16. The second extrapolation can be written $A''=A'_{h/2}+(A'_{h/2}-A'_h)/15$. The last two first extrapolations are $-0.917953346$ and $-0.917955424$ for $\varepsilon$, $1.025768327$ and $1.025768836$ for $F^0$, and $2.861655160$ and $2.861678436$ for $T$, so

$$E=-2.861679684-\tfrac{1}{15}(0.000004665)=-2.86167999,$$

$$\varepsilon=-0.917955424-\tfrac1{15}(0.000002078)=-0.91795556,$$

$$F^0=1.025768836+\tfrac1{15}(0.000000509)=1.02576887,$$

$$T=2.861678436+\tfrac1{15}(0.000023276)=2.86167999 .$$

If the $h^6$ term dominates what remains, halving $h$ divides it by 64, so the error of the finer $A''$ is $1/63$ of the difference between the two available values. This estimate is $10^{-9}$ hartree for $E$, $5\times10^{-10}$ hartree for $\varepsilon$ and $8\times10^{-9}$ hartree for $T$. The eighth decimal of $E$ and $T$ is therefore not secure: in the limit $h\to0$ both have the magnitude $2.8616799956$, which rounds to $2.86168000$, one unit above the digits shown here and below.

### Answer

$$E=-2.861680\ \text{hartree}=-77.870\ \text{eV},$$

$$\varepsilon=-0.917956\ \text{hartree}=-24.979\ \text{eV},$$

$$2\varepsilon-F^0=-1.83591112-1.02576887=-2.86167999=E .$$

The tempting value $2\varepsilon$ lies above $E$ by $F^0$, which is $1.025769/2.861680=36\%$ of $|E|$. The six decimals belong to the restricted Hartree-Fock model as posed; correlation, relativity and nuclear motion are outside it, and by the variational principle $E$ is an upper bound to the exact ground-state energy of $H$.

### Independent checks

Richardson extrapolation is linear, so the identity on each grid passes to the extrapolated numbers. Evidence that the numbers themselves are right has to come from elsewhere. After extrapolation $T=-E$ to within $10^{-8}$ hartree, although no single grid satisfies it. A second solution expands $\phi$ in 28 s Gaussians with exponents $0.02\times2^k$ bohr$^{-2}$, $k=0,\dots,27$, starts from the bare nucleus and uses the full operator $\hat h+2\hat J-\hat K$. It gives $E=-2.86167999$, $\varepsilon=-0.91795556$ and $F^0=1.02576886$. The last digit depends on the basis: 32 Gaussians with exponents $0.03\times1.8^k$ lower $E$ by $5\times10^{-9}$ and raise $F^0$ by $6\times10^{-9}$ hartree. In a mixed test, $\varepsilon$ from the grid and $F^0$ from the Gaussians give $2\varepsilon-F^0=-2.8616800$, equal to $-T$ from the grid. That this solution is the global minimum is not proved here; it is a minimum along the three directions tried, and two different starts reach it.

A fit near the nucleus gives $R'/R=-2.0000$ bohr$^{-1}$. With $\kappa=1.354958$ bohr$^{-1}$ and $\nu=0.7380$, the asymptotic slope at 10 bohr is $-\kappa+\nu/r=-1.2812$, and the grid gives $-1.2817$. The grid value is lower by $0.0006$ (before rounding, $-1.281745$ against $-1.281155$), and the neglected term has this sign and roughly this size: putting $P'/P=L=-\kappa+\nu/r+c/r^2$ into $P''/P=L'+L^2$ and cancelling the $1/r^2$ terms, $-\nu+\nu^2-2\kappa c=0$, gives $c=\nu(\nu-1)/2\kappa\approx-0.07$, or $-0.0007$ at 10 bohr. The slope is taken on the $h=0.01$ grid, whose own $\kappa_h=\sqrt{2\times0.917829}=1.35486$ is smaller than $\kappa$ by about $0.0001$ and shifts the slope back up by that amount. Shrinking the box from 20 to 12 bohr at $h=0.04$ changes no energy by as much as $10^{-8}$. The numerical check that follows the text asserts the virial, Gaussian and mixed comparisons to tolerances between $10^{-7}$ and $5\times10^{-7}$ hartree, the cusp and the tail slope to $2\times10^{-3}$ bohr$^{-1}$, and the box test to $10^{-8}$; the $c/r^2$ estimate is not among its tests.

The single exponential decays too fast: since $\kappa<\zeta$, the Hartree-Fock orbital falls off more slowly. The values on the $h=0.01$ grid, in bohr$^{-1/2}$, show this and the changes further in. At 5 bohr $P=0.0110$ against $0.0047$ for the single exponential. At 0.1 bohr it is also larger, $0.3899$ ($0.3900$ in the limit $h\to0$) against $0.3703$, and at 1 bohr smaller, $0.7893$ against $0.8110$. The energy gained by this reshaping is $0.014024$ hartree.

### What $\varepsilon$ measures

Remove one electron and freeze the orbital. The ion has energy $I$, and the cost is $I-E=-(I+F^0)=-\varepsilon$, which is Koopmans' theorem for this atom. Removing the second electron from the frozen orbital costs $-I$, with no partner left to repel it. With $I=(T+V_{ne})/2=(2.86167999-6.74912885)/2=-1.94372443$, the two costs add to

$$0.917956+1.943724=2.861680=-E .$$

The tempting solution charges $-\varepsilon$ twice, as if the second electron were still repelled by the first. If the ion relaxes to its hydrogenic ground state $-Z^2/2=-2$, the first cost drops by $I+Z^2/2=0.056276$ to $-2-E=0.861680$ hartree, or $23.448$ eV in place of $24.979$ eV. This is not a better ionisation energy. Correlation lowers the atom but not the one-electron ion, so $23.448$ eV is a lower bound to the ionisation energy of $H$. Full configuration interaction in the cc-pVQZ basis gives $-2.902411$ hartree for the atom and raises the bound to $24.556$ eV, so the Koopmans value is the closer one, because the neglected relaxation and correlation partly cancel. With $E=2\varepsilon$ this cost would have been $-2+1.835911=-0.164089$ hartree, a helium atom lying above He$^+$ and a free electron.

## Values computed for the example and the checks

```
Z = 2, box R = 20 bohr; energies in hartree (Eh), lengths in bohr
Slater start: zeta = 1.687500 1/bohr, I = -1.951172 Eh, F0 = 1.054688 Eh
Slater start: E = -2.847656 Eh, I + F0 = -0.896484 Eh
hydrogenic test, h = 0.04 bohr: eps_h = -1.996810199 Eh
iterations at h = 0.01 bohr: k, eps, E, F0, E-(2eps-F0) in Eh
  1 -0.9035962 -2.861273087 1.0200474 -3.40e-02
  2 -0.9206593 -2.861341567 1.0272511 +7.23e-03
  3 -0.9170488 -2.861346579 1.0252342 -2.01e-03
  4 -0.9180565 -2.861347011 1.0258235 +5.90e-04
  5 -0.9177618 -2.861347048 1.0256505 -1.73e-04
  6 -0.9178483 -2.861347052 1.0257013 +5.09e-05
iterations needed = 18, error ratio of eps per iteration = -0.294
max |dE/dlambda|: solution 1.0e-09 Eh, start 0.0265 Eh
converged grids: h (bohr), eps, E, T, F0 in Eh
  0.08 -0.909970721 -2.840681883 2.799306944 1.020740442
  0.04 -0.915933144 -2.856371570 2.845794421 1.024505282
  0.02 -0.917448296 -2.860349157 2.857689975 1.025452565
  0.01 -0.917828642 -2.861347052 2.860681321 1.025689768
first extrapolation: pair of h, eps, E, T, F0 in Eh
  0.08/0.04 -0.917920619 -2.861601466 2.861290246 1.025760229
  0.04/0.02 -0.917953346 -2.861675019 2.861655160 1.025768327
  0.02/0.01 -0.917955424 -2.861679684 2.861678436 1.025768836
difference ratios of E: raw 3.986, once extrapolated 15.77
estimated remaining error: eps 5e-10 Eh, E 1e-09 Eh
eps = -0.91795556 Eh = -24.9788 eV
E   = -2.86167999 Eh = -77.8703 eV
T = 2.86167999 Eh, Vne = -6.74912885 Eh, F0 = 1.02576887 Eh, I = -1.94372443 Eh
2 eps = -1.83591112 Eh, 2 eps - F0 = -2.86167999 Eh
virial ratio -(Vne+F0)/T = 2.00000000
Gaussians: 28 s, exponents 0.02 * 2^k 1/bohr^2
Gaussians: E = -2.86167999 Eh, eps = -0.91795556 Eh, F0 = 1.02576886 Eh
mixed check: 2 eps(grid) - F0(Gauss) = -2.8616800 Eh, -T = -2.8616800 Eh
cusp R'/R at 0 = -2.0000 1/bohr; kappa = 1.354958 1/bohr, power = 0.7380
P'/P at 10 bohr: grid -1.2817, asymptotic -1.2812 1/bohr
ionisation: Koopmans 0.917956 Eh = 24.979 eV
ionisation: relaxed ion 0.861680 Eh = 23.448 eV
relaxation energy I + Z^2/2 = 0.056276 Eh
E(Slater) - E = 0.014024 Eh; 1 Eh = 27.211386 eV
h = 0.01 bohr: r (bohr), P (bohr^-1/2), Slater P, Y
  0.1 0.3899 0.3703 0.1656
  0.5 0.9241 0.9428 0.6480
  1.0 0.7893 0.8110 0.8939
  2.0 0.3332 0.3000 0.9914
  5.0 0.0110 0.0047 1.0000
```
